# Auger integrals by radial root summation, checked against narrowing Gaussian broadening

A rate model of a nitride light-emitting diode must decide whether direct Auger recombination needs a term of its own. The decision hangs on a coefficient controlled by a rare thermal tail, and a careless treatment of energy conservation can change that coefficient substantially. One shortcut replaces the energy delta function by a Gaussian of width $\sigma$. A zero-width answer found by another route shows how narrow the Gaussian must be.

## The integral to be evaluated

Two conduction electrons $\mathbf k_1,\mathbf k_2$ collide. One fills the empty valence state $\mathbf k_v$ and the other leaves with $\mathbf k'=\mathbf k_1+\mathbf k_2-\mathbf k_v$. The bands are isotropic and parabolic, with gap $E_g$ and masses $m_c,m_v$. Carriers are nondegenerate, final states are empty, and Umklapp and the reverse process are left out. Hartree atomic units are used and $T$ is the thermal energy. The initial minus the final energy is

$$\Delta=E_g+\frac{k_1^2+k_2^2}{2m_c}+\frac{k_v^2}{2m_v}-\frac{k'^2}{2m_c}.$$

Let $M_d$ and $M_x$ be the direct and exchange amplitudes. A pair of opposite spins has two distinguishable outcomes, giving $|M_d|^2+|M_x|^2$; a pair of equal spins gives $|M_d-M_x|^2$. Each case occurs for two spin assignments, and a factor 1/2 avoids counting electron pairs twice. The spin sum is therefore $|M_d|^2+|M_x|^2+|M_d-M_x|^2$.

Band overlaps have modulus at most one. With $v(q)=4\pi/(\epsilon q^2)$, $v_d=v(|\mathbf k_1-\mathbf k_v|)$ and $v_x=v(|\mathbf k_2-\mathbf k_v|)$, the spin sum cannot exceed

$$W=v_d^2+v_x^2+(v_d+v_x)^2 .$$

Using $W$ makes the coefficient below an upper bound within this model.

For electrons of density $n$, the condition $2\int d^3k\,f/(2\pi)^3=n$ gives $f\,d^3k/(2\pi)^3=(n/2)\,g\,d^3k$, where $g=(2\pi m_cT)^{-3/2}e^{-k^2/2m_cT}$ is normalized. Holes of density $p$ follow the same rule with $m_v$. The golden rule supplies $2\pi$ and the three carriers supply $1/8$. With the rate per volume written $R=Cn^2p$,

$$C=\frac{\pi}{4}\langle W\,\delta(\Delta)\rangle ,$$

where the average is over the three normalized Maxwellians.

## Solving for the hole momentum

Sampling all nine momentum components wastes nearly every draw when $\sigma$ is small. One integration can instead be spent on the delta function. Write $\mathbf k_v=\kappa\mathbf n$ and $\mathbf K=\mathbf k_1+\mathbf k_2$. Then $k'^2=K^2-2\kappa\,\mathbf n\cdot\mathbf K+\kappa^2$, and $k_1^2+k_2^2-K^2=-2\mathbf k_1\cdot\mathbf k_2$, so

$$\Delta=a\kappa^2+b\kappa+c,$$
$$a=\frac12\left(\frac1{m_v}-\frac1{m_c}\right),\quad b=\frac{\mathbf n\cdot\mathbf K}{m_c},\quad c=E_g-\frac{\mathbf k_1\cdot\mathbf k_2}{m_c}.$$

At a root, $2a\kappa+b=\pm S$ with $S=\sqrt{b^2-4ac}$, so both roots have the same Jacobian magnitude. Since $W$ depends on relative directions alone, $\mathbf n$ may be held along $z$. The radial density of holes is

$$P(\kappa)=4\pi\kappa^2(2\pi m_vT)^{-3/2}e^{-\kappa^2/2m_vT},$$

and the delta function leaves

$$C=\frac{\pi}{4}\left\langle\sum_{\kappa_j>0}\frac{P(\kappa_j)\,W(\kappa_j)}{S}\right\rangle_{\mathbf k_1,\mathbf k_2}.$$

The product of the roots is $c/a$ and their sum is $-b/a$. Apart from boundaries of zero measure, this settles the count:

- If $a$ and $c$ have opposite signs, there is one positive root.
- If they have the same sign, there are two positive roots when $b/a<0$ and $S^2>0$, and none otherwise.
- If $a=0$, the single root $-c/b$ counts when positive.

For one of the roots, the formula $(-b\pm S)/2a$ subtracts nearly equal numbers when $|ac|\ll b^2$. With $h=-\tfrac12[b+\mathrm{sgn}(b)S]$ this subtraction is avoided: one root is $h/a$, and the product rule makes the other $c/h$. For $a\to0$ the second tends to $-c/b$ while the first runs off to infinity.

Keeping one root can be a serious error when the gap is comparable with $T$. Take $E_g=T=m_c=1$ and constant $W$. For $m_v=0.4$ the smallest root alone gives 0.703 of the reference value derived below, and for $m_v=2.5$ it gives 0.898.

A single electron pair shows why. Let $m_v=0.4$, $\mathbf k_1=(1.3,0,-1.1)$ and $\mathbf k_2=(-1.3,0,-1.1)$. Then $a=0.75$, $b=-2.2$ and $c=1-(-1.69+1.21)=1.48$, so $S^2=4.84-4.44=0.40$. The roots are $(2.2\mp0.632)/1.5=1.045$ and $1.888$, with contributions $P/S$ of 1.391 and 0.206. The larger root carries 13% of this pair's sum. Radial quadrature with Gaussians of width 0.02, 0.01 and 0.005 exceeds the two-root sum by 0.74%, 0.18% and 0.044%. The error falls about fourfold at each halving, so the limit contains both roots.

## Where root summation goes wrong

The factor $1/S$ diverges when two roots merge. Near such a tangency $\Delta\simeq a(\kappa-\kappa_0)^2$, and the substitution $\kappa-\kappa_0=\sqrt{\sigma/|a|}\,t$ gives

$$\int d\kappa\,\frac{e^{-\Delta^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\simeq\frac{1}{\sqrt{|a|\sigma}}\int_{-\infty}^{\infty}\frac{e^{-t^4/2}}{\sqrt{2\pi}}\,dt .$$

For that one pair the broadened value has no limit. Shifting the gap to make the pair above tangent, and then dividing $\sigma$ by four, multiplied the value by 1.99; the formula predicts 2.

The average over pairs survives. With $D=S^2$ and a finite probability density at $D=0$, the mean involves $\int dD\,D^{-1/2}$, which converges. The variance involves $\int dD/D$, which diverges logarithmically. Sampling the momenta of 131,072 pairs directly at $m_v=0.4$, with the shifted and weighted Gaussians described for the GaN-like case below, gave 0.961 of the reference. Pairs with $S<0.1$ supplied 5% of the mean but 45% of the summed squares.

The cure is to integrate over $S$ itself. Put $\mathbf k_{1,2}=\sqrt{m_cT/2}\,(\mathbf s\pm\mathbf d)$, where $\mathbf s$ and $\mathbf d$ have independent unit-normal components, and let $q=d^2$. Then $\mathbf k_1\cdot\mathbf k_2=m_cT(s^2-q)/2$ and $b=\sqrt{2T/m_c}\,s_z$, so

$$S^2=b^2-4aE_g+2aT(s^2-q).$$

At fixed $\mathbf s$ this is linear in $q$, hence $|dq|=S\,dS/(|a|T)$, and the factor $S$ cancels $1/S$. For equal masses $S=|b|$ does not depend on $q$. There the root serves as the variable: $b\kappa+c=0$ gives $q=s^2-2(E_g+b\kappa)/T$ and $|dq|=2|b|\,d\kappa/T$, which cancels $1/|b|$.

With the same number of pairs, the ratios to the reference become 1.0000, 0.9984 and 1.0000 for $m_v=0.4$, 1 and 2.5. The remaining 0.16% at equal masses is sampling error: it falls to about 0.01% with four times as many pairs. These runs have constant $W$; a varying $W$ also needs the direction of $\mathbf d$.

## A reference that has one root

Scale each momentum as $\mathbf k_i=\sqrt{m_iT}\,\mathbf z_i$, so that all nine components of $\mathbf z$ are unit normals. The kinetic energy of the three carriers is $T|\mathbf z|^2/2$. The final electron's kinetic energy is

$$\frac{k'^2}{2m_c}=\frac T2\left|\mathbf z_1+\mathbf z_2-\sqrt{m_v/m_c}\,\mathbf z_v\right|^2 .$$

The coefficients $(1,1,-\sqrt{m_v/m_c})$ have squared length $2+m_v/m_c$. Rotate the particle axes so that one axis lies along them. Let $X$ be the squared length of the three components on that axis and $Y$ that of the other six. With $r=1+m_v/m_c$,

$$\Delta=E_g+\frac T2\left[X+Y-(r+1)X\right]=E_g+\frac T2(Y-rX).$$

Energy conservation now fixes $X=(Y+2E_g/T)/r$, a single collective root for any masses. The densities of $X$ and $Y$ are $\sqrt{X/2\pi}\,e^{-X/2}$ and $Y^2e^{-Y/2}/16$, and $|d\Delta/dX|=rT/2$. For constant $W$,

$$\langle\delta(\Delta)\rangle=\frac{2}{rT}\int_0^\infty dY\,\frac{Y^2e^{-Y/2}}{16}\sqrt{\frac{X}{2\pi}}\,e^{-X/2}.$$

This is the reference used above. As a check on the definition itself, a nine-dimensional average of one million draws for $m_v=0.4$, with a Gaussian of width 0.1 and no root solving, gave 0.991 of it.

The kinetic energy $T(X+Y)/2$ is smallest at $Y=0$, which gives the threshold

$$E_{\rm th}=\frac{E_g}{r}=\frac{m_c}{m_c+m_v}E_g .$$

There $\mathbf z$ lies along the special axis, so $\mathbf k_1=\mathbf k_2=m_c\mathbf u$ and $\mathbf k_v=-m_v\mathbf u$. A hole has momentum $-\mathbf k_v$, so all three carriers move with velocity $\mathbf u$.

For $T\ll E_{\rm th}$, $X$ may be replaced by $2E_g/rT$ in the square root. The exponent is $-E_{\rm th}/T-\tfrac12Y(1+1/r)$, and $\int_0^\infty Y^2e^{-\lambda Y}dY=2/\lambda^3$, so

$$\langle\delta(\Delta)\rangle\simeq\frac{2}{rT}\left(\frac r{r+1}\right)^3\sqrt{\frac{E_{\rm th}}{\pi T}}\;e^{-E_{\rm th}/T}.$$

## How narrow the Gaussian must be

At fixed momenta the gap enters $\Delta$ additively and does not enter $W$. Broadening therefore averages $C$ over a Gaussian spread of gaps. The linear term vanishes by symmetry, leaving

$$C_\sigma-C=\frac{\sigma^2}{2}\frac{\partial^2C}{\partial E_g^2}+O(\sigma^4).$$

For $T\ll E_{\rm th}$, $C$ falls roughly as $e^{-E_g/rT}$, so the relative error is about $\sigma^2/2(rT)^2$. The width must then be small against $rT$; being small against the gap is not enough. When the gap is comparable with $T$ this estimate fails, and the second derivative itself must be evaluated. In the GaN-like case below the error is positive because the second derivative is positive: the smaller gaps in the spread raise the average more than the larger gaps lower it.

## A GaN-like case

Take the rough values $E_g=3.4$ eV, $m_c=0.2$, $m_v=1$, $\epsilon=5.3$ and 300 K. Then $r=6$, $E_{\rm th}=3.4/6=0.567$ eV and $E_{\rm th}/T=0.5667/0.02585=21.9$. The final electron lies $3.4+0.567=3.97$ eV above the conduction-band edge.

Here $a<0$, so a second positive root requires $c<0$, or $\mathbf k_1\cdot\mathbf k_2>m_cE_g$. Because $\mathbf k_1\cdot\mathbf k_2\le(k_1^2+k_2^2)/2$, the two electrons would need kinetic energy above $E_g$, about $132\,T$. Such pairs are negligible, and for $c>0$ no tangency occurs. The difficulty is the rare tail. Electron momenta are therefore drawn from Gaussians centred on their threshold values and 1.2 times wider than thermal, and each draw is weighted by the ratio of the true to the sampling density.

The hole-root sum gives $C=2.278\times10^{-36}$ cm$^6$/s. The collective root, with the full varying $W$, gives the same to within 0.01%.

The threshold formula provides a hand estimate. The momentum transfer is $0.652+3.259=3.911$ nm$^{-1}$, or 0.207 atomic units, so $v=4\pi/(5.3\times0.207^2)\simeq55$ and $W=6v^2\simeq1.8\times10^4$. With $T=9.50\times10^{-4}$ hartree, $\langle\delta\rangle\simeq351\times0.630\times2.64\times3.0\times10^{-10}\simeq1.8\times10^{-7}$. Then $C\simeq2.5\times10^{-3}$ atomic units, or $2.3\times10^{-36}$ cm$^6$/s.

With 1,024 electron pairs held fixed, radial quadrature gives these errors relative to their root sum:

| $\sigma$ (meV) | error | quadratic term |
|---:|---:|---:|
| 160 | 84% | 61% |
| 80 | 16.4% | 15.2% |
| 40 | 3.9% | 3.8% |
| 20 | 0.96% | 0.95% |
| 10 | 0.24% | 0.24% |

A 1% error allows about 20 meV, although $rT$ is 155 meV. At 160 meV the quadratic term no longer suffices.

## What real devices change

Auger coefficients inferred for nitride emitters are very roughly $10^{-31}$ to $10^{-30}$ cm$^6$/s, some five orders of magnitude above this bound for a 3.4 eV gap at 300 K. Many nitride emitters have smaller gaps, for which the bound is higher. The omitted effects differ greatly in size:

- **Carrier statistics.** At fixed density, Pauli exclusion at low energy raises the chemical potential and fills the tail. The factor is 1.3 at $10^{18}$ cm$^{-3}$ and 10 at $10^{19}$ cm$^{-3}$. Static screening at the lower density removes 3%.
- **Temperature and bands.** Heating to 400 K multiplies $C$ by 155, and a gap lower by 0.05 eV by 1.4. A hole mass of 2 raises $C$ about 9,000 times.
- **Nonparabolicity.** With the Kane form $E(1+\alpha E)=k^2/2m_c$, $\alpha=(1-m_c)^2/E_g$, the threshold becomes 1.22 eV. The exponential alone is then multiplied by $9\times10^{-12}$. The final electron then lies about 4.6 eV above the band edge, where this dispersion is itself doubtful.
- **Confinement.** In a 3 nm well $\pi/L$ is 23% of the threshold $k'$, so momentum conservation is loosened; the effect on the rate was not computed.

Phonons give the largest increase of any single effect estimated here. A hole at rest can virtually emit or absorb a polar phonon of energy $\omega$ and wavevector $Q$, which supplies the missing momentum. For an oscillator coupled to a static charge, completing the square lowers the energy by $|g|^2/\omega$. Equating this to the lattice relaxation energy $\tfrac12(4\pi/Q^2)(1/\epsilon-1/\epsilon_0)$ gives $|g|^2=2\pi\omega(1/\epsilon-1/\epsilon_0)/Q^2$. With phonon occupation $N$, $N_+=N+1$ for emission and $N_-=N$ for absorption,

$$C_{\rm ph}\simeq\frac\pi4\sum_\pm\int\!\frac{d^3Q}{(2\pi)^3}\,\frac{6v(Q)^2|g|^2N_\pm}{(Q^2/2m_v\pm\omega)^2}\;\delta\!\left(E_g\mp\omega-\frac{Q^2}{2m_c}\right).$$

The delta function again has one radial root, with slope $Q/m_c$. For $\omega=90$ meV and $\epsilon_0=9.5$ the result is about $10^{-30}$ cm$^6$/s. The factor $6v^2$ is $W$ at equal momentum transfers. For two electrons at rest the equal-spin amplitudes cancel, so overlaps of one would leave $2v^2$ and about $4\times10^{-31}$ cm$^6$/s. Other phonon paths are omitted, so either value is an order of magnitude and not a bound. At $n=p=10^{19}$ cm$^{-3}$, the lifetime $1/Cn^2$ is roughly 9 to 26 ns by this path, against 0.4 ms for the direct one with Fermi statistics. These phonon values use the parabolic band. With the Kane form for the final electron they fall by a factor of about 3.6, to $3\times10^{-31}$ and $1\times10^{-31}$ cm$^6$/s, or roughly 32 to 95 ns.

Within a single parabolic conduction band and for the GaN-like values used here, the direct term can be dropped from the rate model. A heavier hole, a higher temperature and a higher density together raise the bound further than any one of them alone, however, though their joint effect is much smaller than the product of the separate factors, so the bound must be recomputed for other parameters. With a hole mass of 2, 400 K and $10^{19}$ cm$^{-3}$ together it reaches about $5\times10^{-31}$ cm$^6$/s, and a gap of 2.8 eV raises that to about $3\times10^{-30}$. Within parabolic bands such values no longer justify dropping the term. With the Kane form above they fall to about $2\times10^{-34}$ and $4\times10^{-33}$ cm$^6$/s, so the decision then depends on the conduction-band dispersion. Final states in higher conduction bands and alloy disorder could also relax the threshold and were not calculated. The conclusion covers only the process with two electrons and one hole in a single isotropic valence band. The process with two holes and one electron was not treated, nor were the several valence bands of a real nitride, whose masses depend on direction. The numerical output lists most of the values used here.

## Table of computed values

```
Model mv/mc; all roots/reference; smallest only/reference
  0.4; 1.0000; 0.7032
  1.0; 0.9984; 0.9984
  2.5; 1.0000; 0.8982
Plain sampling/reference, mv/mc 0.4: 0.9611
Slope<0.1 share of mean, of squares: 0.052, 0.451
Nine-dimensional broadened/reference: 0.9913
Pair roots (model units): 1.0450, 1.8883; slope 0.6325
Pair root terms (model): 1.39065, 0.20619
  pair width 0.020 gap: error 7.357e-03
  pair width 0.010 gap: error 1.761e-03
  pair width 0.005 gap: error 4.358e-04
Tangent growth for width/4: 1.9915
GaN-like: gap 3.4 eV, mc 0.2, mv 1.0, eps 5.3, 300 K
Thermal energy: 25.85 meV
Kinetic threshold: 0.5667 eV
Threshold/thermal energy: 21.92
Final electron energy: 3.967 eV
Threshold k1, |kv|, k' (1/nm): 0.652, 3.259, 4.563
Constant-strength roots/reference: 0.99999
C, hole roots: 2.2783e-36 cm^6/s
C, collective root: 2.2784e-36 cm^6/s
Width (meV): relative error; quadratic prediction
  160: 0.84131; 0.60830
   80: 0.16439; 0.15207
   40: 0.03876; 0.03802
   20: 0.00955; 0.00950
   10: 0.00238; 0.00238
Width for 1% error: 20.5 meV
n=p=1e+18 cm^-3: n/Nc 0.446; Fermi C/C 1.308
n=p=1e+19 cm^-3: n/Nc 4.455; Fermi C/C 10.042
Static screening at 1e18 cm^-3: C/C 0.9662
C/C at 400 K: 155.03
C/C for gap lower by 0.05 eV: 1.411
C/C for hole mass 2: 9.143e+03
Kane threshold: 1.223 eV
Kane exponential factor: 9.37e-12
k'/zone edge (a=0.32 nm): 0.403
3 nm well: pi/L over k' = 0.229
First-order k.p overlap squared: 0.686
Phonon: 90 meV; static eps 9.5
Phonon-assisted C estimate: 1.1e-30 cm^6/s
Phonon-assisted/direct: 5.0e+05
Direct lifetime at 1e19 cm^-3: 4.37e-04 s
Assisted lifetime at 1e19 cm^-3: 8.8e-09 s
```
